# Valence p splittings and polarizabilities of xenon, radon and oganesson: a numerical check

```python
# Result under test: the Dirac-Fock splitting e(np3/2)-e(np1/2) of Xe, Rn, Og
# grows to the order of 10 eV, and spin-orbit coupling raises the static
# dipole polarizability alpha by a part that is of second order in the coupling.
# Symbols: kappa = relativistic angular number, l = orbital number of the large
# component, j = |kappa|-1/2, P and Q = large and small radial functions.
# Radial functions are stored times sqrt(weight), so integrals are dot products.
# Atomic units inside; "strength" scales the spin-orbit part of the Fock matrix.
from functools import lru_cache
from math import factorial, sqrt
import numpy as np
from scipy import constants as const
from scipy.special import erf
from pyscf import gto, scf

C_LIGHT = 1.0 / const.fine_structure
BOHR = const.physical_constants["Bohr radius"][0]
EV = const.physical_constants["Hartree energy in eV"][0]
KAPPAS = [-1, 1, -2, 2, -3, 3, -4]

STEP = 0.08
r = np.exp(np.arange(np.log(3e-7), np.log(45.0), STEP))
root_weight = np.sqrt(r * STEP)
r_small, r_large = np.minimum.outer(r, r), np.maximum.outer(r, r)
# Multipole kernels; the diagonal carries the Euler-Maclaurin cusp correction.
COULOMB = []
for k in range(8):
    kernel = (r_small / r_large) ** k / r_large
    kernel[np.diag_indices(len(r))] *= 1 - STEP * (2 * k + 1) / 12
    COULOMB.append(kernel)


def l_of(kappa):
    return kappa if kappa > 0 else -kappa - 1


def j_of(kappa):
    return abs(kappa) - 0.5


@lru_cache(None)
def three_j(a, b, c, ma, mb, mc):
    if abs(ma + mb + mc) > 1e-9 or c > a + b or c < abs(a - b):
        return 0.0
    if abs(ma) > a or abs(mb) > b or abs(mc) > c:
        return 0.0

    def f(x):
        return factorial(int(round(x)))

    size = f(a + b - c) * f(a - b + c) * f(b + c - a) / f(a + b + c + 1)
    size *= f(a + ma) * f(a - ma) * f(b + mb) * f(b - mb) * f(c + mc) * f(c - mc)
    total = 0.0
    for t in range(int(round(a + b - c)) + 1):
        args = [t, c - b + t + ma, c - a + t - mb, a + b - c - t,
                a - t - ma, b - t + mb]
        if min(args) > -0.1:
            total += (-1) ** t / np.prod([float(f(x)) for x in args])
    return (-1) ** int(round(a - b - mc)) * sqrt(size) * total


@lru_cache(None)
def angular(ka, ma, kb, mb, k):
    """Matrix element <ka ma| C^k_q |kb mb> with q = ma - mb."""
    if (l_of(ka) + l_of(kb) + k) % 2:
        return 0.0
    ja, jb = j_of(ka), j_of(kb)
    reduced = (-1) ** int(round(ja + 0.5)) * sqrt((2 * ja + 1) * (2 * jb + 1))
    reduced *= three_j(ja, k, jb, 0.5, 0, -0.5)
    phase = (-1) ** int(round(ja - ma))
    return phase * three_j(ja, k, jb, -ma, ma - mb, mb) * reduced


@lru_cache(None)
def dipole_weight(ka, kb):
    top = min(j_of(ka), j_of(kb))
    return sum(angular(ka, m, kb, m, 1) ** 2 for m in np.arange(-top, top + 1))


@lru_cache(None)
def response_weight(k_out, k_in, x, y, k):
    """Angular factor of the first-order exchange, by explicit sum over m."""
    top = min(j_of(x), j_of(y))
    total = sum(angular(x, m, k_out, 0.5, k) * angular(x, m, y, m, 1)
                * angular(y, m, k_in, 0.5, k) for m in np.arange(-top, top + 1))
    return total / angular(k_out, 0.5, k_in, 0.5, 1)


@lru_cache(None)
def exchange_kernel(ka, kb):
    ja, jb = j_of(ka), j_of(kb)
    return sum((2 * jb + 1) * three_j(ja, k, jb, 0.5, 0, -0.5) ** 2 * COULOMB[k]
               for k in range(8) if (l_of(ka) + l_of(kb) + k) % 2 == 0)


def positive_qr(matrix):
    q, tri = np.linalg.qr(matrix)
    sign = np.where(np.diag(tri) < 0, -1.0, 1.0)
    return q * sign, tri * sign[:, None]


def make_basis(exponents):
    """Orthonormal large and kinetically balanced small functions per kappa."""
    basis = {}
    for kappa in KAPPAS:
        l = l_of(kappa)
        if l not in exponents:
            continue
        zeta = np.asarray(exponents[l])[None, :]
        x = r[:, None]
        raw = x ** (l + 1) * np.exp(-zeta * x * x) * root_weight[:, None]
        raw = raw / np.linalg.norm(raw, axis=0)
        slope = ((l + 1 + kappa) / x - 2 * zeta * x) * raw
        large, tri = positive_qr(raw)
        small, _ = positive_qr(slope / np.linalg.norm(slope, axis=0))
        momentum = np.linalg.solve(tri.T, (small.T @ slope).T).T
        basis[kappa] = (large, small, momentum)
    return basis


def one_body(functions, potential, dirac):
    large, small, momentum = functions
    v_large = large.T @ (potential[:, None] * large)
    if not dirac:
        return v_large + 0.5 * momentum.T @ momentum
    v_small = small.T @ (potential[:, None] * small)
    v_small = v_small - 2 * C_LIGHT ** 2 * np.eye(len(v_small))
    return np.block([[v_large, C_LIGHT * momentum.T],
                     [C_LIGHT * momentum, v_small]])


def solve_atom(charge, filled, basis, dirac=True, strength=1.0, mass=None):
    kappas = list(basis)
    count = {k: filled.get(l_of(k), 0) for k in kappas}
    electrons = sum((2 * j_of(k) + 1) * count[k] for k in kappas)
    nuclear = -charge / r
    if mass:
        radius = (0.836 * mass ** (1 / 3) + 0.57) * 1e-15 / BOHR
        nuclear = nuclear * erf(sqrt(1.5) * r / radius)
    bare = {k: one_body(basis[k], nuclear, dirac) for k in kappas}
    screen = 1 / (1 + 0.6 * charge ** (1 / 3) * r) ** 2
    start = nuclear + (electrons - 1) / r * (1 - screen)
    fock = [one_body(basis[k], start, dirac) for k in kappas]
    old, density, history, converged = None, None, [], False
    for cycle in range(80):
        if strength != 1.0:
            for l in range(1, 4):
                if l in kappas:
                    up, down = kappas.index(-l - 1), kappas.index(l)
                    mean = ((l + 1) * fock[up] + l * fock[down]) / (2 * l + 1)
                    for i in (up, down):
                        fock[i] = mean + strength * (fock[i] - mean)
        error_size = 1.0
        if density is not None:
            error = np.concatenate([(f @ d - d @ f).ravel()
                                    for f, d in zip(fock, density)])
            error_size = np.abs(error).max()
            history = (history + [(fock, error)])[-8:]
            n = len(history)
            errors = np.array([h[1] for h in history])
            gram = -np.ones((n + 1, n + 1))
            gram[n, n] = 0
            overlap = errors @ errors.T
            gram[:n, :n] = overlap / overlap.max()
            right = np.zeros(n + 1)
            right[n] = -1
            mix = np.linalg.lstsq(gram, right, rcond=None)[0][:n]
            fock = [sum(c * h[0][i] for c, h in zip(mix, history))
                    for i in range(len(kappas))]
        energies, large_f, small_f, first = {}, {}, {}, {}
        density, pair, radial, total, occupied = [], {}, 0.0, 0.0, []
        for i, k in enumerate(kappas):
            large, small, _ = basis[k]
            n = large.shape[1]
            values, vectors = np.linalg.eigh(fock[i])
            first[k] = n if dirac else 0
            energies[k] = values
            large_f[k] = large @ vectors[:n]
            small_f[k] = small @ vectors[n:] if dirac else 0 * large_f[k]
            window = slice(first[k], first[k] + count[k])
            c = vectors[:, window]
            density.append(c @ c.T)
            if count[k]:
                p, q = large_f[k][:, window], small_f[k][:, window]
                weight = 2 * j_of(k) + 1
                radial = radial + weight * (p * p + q * q).sum(axis=1)
                pair[k] = np.array([p @ p.T, p @ q.T, q @ q.T] if dirac
                                   else [p @ p.T])
                total += 0.5 * weight * (values[window].sum()
                                         + np.sum(c * (bare[k] @ c)))
                occupied.extend(values[window])
        occupied = np.array(occupied)
        if old is not None and error_size < 2e-5:
            if np.max(np.abs(occupied - old) / (1 + np.abs(occupied))) < 3e-7:
                converged = True
                break
        old = occupied
        potential = nuclear + COULOMB[0] @ radial
        fock = []
        for k in kappas:
            large, small, _ = basis[k]
            n = large.shape[1]
            matrix = one_body(basis[k], potential, dirac)
            kernel = sum(exchange_kernel(k, b)[None] * pair[b] for b in pair)
            matrix[:n, :n] -= large.T @ kernel[0] @ large
            if dirac:
                cross = large.T @ kernel[1] @ small
                matrix[:n, n:] -= cross
                matrix[n:, :n] -= cross.T
                matrix[n:, n:] -= small.T @ kernel[2] @ small
            fock.append(0.5 * (matrix + matrix.T))
    assert converged, "self-consistency not reached"
    return dict(e=energies, P=large_f, Q=small_f, first=first, count=count,
                total=total)


def level(atom, kappa, shell=-1):
    """Energy and mean radius of an occupied shell (default: outermost)."""
    i = atom["first"][kappa] + shell % atom["count"][kappa]
    p, q = atom["P"][kappa][:, i], atom["Q"][kappa][:, i]
    return atom["e"][kappa][i], np.sum(r * (p * p + q * q))


def polarizability(atom, active):
    """Coupled static response; returns alpha and its share per active shell."""
    channels = []
    for kappa, shell in active:
        i = atom["first"][kappa] + shell % atom["count"][kappa]
        for out in atom["e"]:
            if dipole_weight(out, kappa) < 1e-12:
                continue
            start = atom["first"][out]
            free = np.ones(len(atom["e"][out]), bool)
            free[start:start + atom["count"][out]] = False
            channels.append(dict(
                key=(kappa, shell), k=kappa, out=out,
                s=dipole_weight(out, kappa),
                p=atom["P"][kappa][:, i], q=atom["Q"][kappa][:, i],
                P=atom["P"][out][:, free], Q=atom["Q"][out][:, free],
                gap=atom["e"][out][free] - atom["e"][kappa][i]))

    def product(channel, orbital):
        return (channel["P"] * orbital["p"][:, None]
                + channel["Q"] * orbital["q"][:, None])

    edges = np.cumsum([0] + [len(c["gap"]) for c in channels])
    hessian = np.zeros((edges[-1], edges[-1]))
    drive = np.zeros(edges[-1])
    for i, a in enumerate(channels):
        rows = slice(edges[i], edges[i + 1])
        own = product(a, a)
        drive[rows] = a["s"] * (r @ own)
        for n, b in enumerate(channels):
            cols = slice(edges[n], edges[n + 1])
            near = np.zeros_like(COULOMB[0])
            far = np.zeros_like(COULOMB[0])
            for k in range(8):
                w1 = response_weight(a["out"], a["k"], b["out"], b["k"], k)
                w2 = response_weight(a["out"], a["k"], b["k"], b["out"], k)
                if w1:
                    near += w1 * COULOMB[k]
                if w2:
                    far += w2 * COULOMB[k]
            field = near @ (a["p"] * b["p"] + a["q"] * b["q"])
            block = 2 * b["s"] * own.T @ (COULOMB[1] @ product(b, b))
            block -= a["P"].T @ (field[:, None] * b["P"])
            block -= a["Q"].T @ (field[:, None] * b["Q"])
            block -= product(a, b).T @ (far @ product(b, a))
            if i == n:
                block += np.diag(a["gap"])
            hessian[rows, cols] = a["s"] * block
    assert np.allclose(hessian, hessian.T, rtol=1e-6, atol=1e-7)
    answer = np.linalg.solve(hessian, -drive)
    shares = {}
    for i, a in enumerate(channels):
        rows = slice(edges[i], edges[i + 1])
        part = -2 * answer[rows] @ drive[rows]
        shares[a["key"]] = shares.get(a["key"], 0.0) + part
    return sum(shares.values()), shares


def even_tempered(lowest, ratio, sizes):
    return {l: lowest * ratio ** np.arange(n) for l, n in enumerate(sizes)}


# Independent check 1: ten-electron ion, Z = 54, four-component molecular code.
ion_exponents = even_tempered(50.0, 3.2, [6, 6])
ion = solve_atom(54, {0: 2, 1: 1}, make_basis(ion_exponents))
mol = gto.M(atom="Xe 0 0 0", charge=44, verbose=0, basis={
    "Xe": [[l, [float(z), 1.0]] for l in ion_exponents for z in ion_exponents[l]]})
reference = scf.DHF(mol)
reference.init_guess = "1e"
reference.conv_tol = 1e-8
reference.kernel()
ref_levels = np.sort(reference.mo_energy[reference.mo_occ > 0])
own_levels = []
for kappa in (-1, 1, -2):
    for shell in range(ion["count"][kappa]):
        own_levels += [level(ion, kappa, shell)[0]] * (2 * abs(kappa))
own_levels = np.sort(own_levels)
assert reference.converged
assert np.allclose(own_levels, ref_levels, rtol=1e-5)
assert abs(ion["total"] / reference.e_tot - 1) < 1e-5
ion_error = np.max(np.abs(own_levels / ref_levels - 1))

# Independent check 2: nonrelativistic Ne, finite-field polarizability.
ne_exponents = even_tempered(0.1, 2.6, [10, 10, 10])
neon = solve_atom(10, {0: 2, 1: 1}, make_basis(ne_exponents), dirac=False)
ne_alpha, _ = polarizability(neon, [(-1, 0), (-1, 1), (1, 0), (-2, 0)])
mol = gto.M(atom="Ne 0 0 0", verbose=0, basis={
    "Ne": [[l, [float(z), 1.0]] for l in ne_exponents for z in ne_exponents[l]]})
free = scf.RHF(mol)
free.conv_tol = 1e-11
free.kernel()
z_matrix = mol.intor("int1e_r")[2]
FIELD = 0.002
core = free.get_hcore() + FIELD * z_matrix
driven = scf.RHF(mol)
driven.get_hcore = lambda *args: core
driven.conv_tol = 1e-12
driven.conv_tol_grad = 1e-7
driven.kernel(dm0=free.make_rdm1())
ne_reference = -np.sum(driven.make_rdm1() * z_matrix) / FIELD
assert abs(neon["total"] - free.e_tot) < 1e-3
assert abs(ne_alpha / ne_reference - 1) < 5e-4

# The three atoms in three models.
ATOMS = {"Xe": (54, 132, {0: 5, 1: 4, 2: 2}),
         "Rn": (86, 222, {0: 6, 1: 5, 2: 3, 3: 1}),
         "Og": (118, 294, {0: 7, 1: 6, 2: 4, 3: 2})}
ACTIVE = [(-1, -1), (1, -1), (-2, -1), (2, -1), (-3, -1)]
dirac_basis = make_basis(even_tempered(0.012, 2.0, [34, 34, 26, 22]))
plain_basis = make_basis(even_tempered(0.012, 2.0, [30, 30, 26, 22]))
results, og_atom = {}, None
for name, (charge, mass, filled) in ATOMS.items():
    full = solve_atom(charge, filled, dirac_basis, mass=mass)
    mean = solve_atom(charge, filled, dirac_basis, strength=0.0, mass=mass)
    plain = solve_atom(charge, filled, plain_basis, dirac=False, mass=mass)
    alpha, shares = polarizability(full, ACTIVE)
    e1, r1 = level(full, 1)
    e3, r3 = level(full, -2)
    e0, r0 = level(mean, -2)
    results[name] = dict(
        e1=e1 * EV, e3=e3 * EV, e0=e0 * EV, gap=(e3 - e1) * EV,
        r1=r1, r3=r3, r0=r0, alpha=alpha,
        a1=shares[(1, -1)] / 2, a3=shares[(-2, -1)] / 4,
        mean=polarizability(mean, ACTIVE)[0],
        plain=polarizability(plain, ACTIVE)[0])
    assert r1 < r0 < r3 and e1 < e0 < e3
    if name == "Og":
        og_atom = full
xe, rn, og = (results[name] for name in ATOMS)
assert xe["gap"] < rn["gap"] < og["gap"] and 8 < og["gap"] < 13
assert xe["alpha"] < rn["alpha"] < og["alpha"]
spin_orbit = [x["alpha"] - x["mean"] for x in (xe, rn, og)]
assert spin_orbit[0] < spin_orbit[1] < spin_orbit[2] and spin_orbit[1] > 0

# Half spin-orbit strength in Rn: a quadratic effect falls to about a quarter.
charge, mass, filled = ATOMS["Rn"]
half = solve_atom(charge, filled, dirac_basis, strength=0.5, mass=mass)
half_gap = (level(half, -2)[0] - level(half, 1)[0]) * EV
half_ratio = (polarizability(half, ACTIVE)[0] - rn["mean"]) / spin_orbit[1]
assert 0.1 < half_ratio < 0.4

# Og: denser basis, and release of the next inner p shells.
charge, mass, filled = ATOMS["Og"]
dense_basis = make_basis(even_tempered(0.010, 1.8, [39, 39, 30, 25]))
dense = solve_atom(charge, filled, dense_basis, mass=mass)
dense_gap = (level(dense, -2)[0] - level(dense, 1)[0]) * EV
dense_alpha = polarizability(dense, ACTIVE)[0]
released = polarizability(og_atom, ACTIVE + [(1, -2), (-2, -2)])[0]
assert abs(dense_gap - og["gap"]) < 5e-3
assert abs(dense_alpha / og["alpha"] - 1) < 5e-3
assert abs(released / og["alpha"] - 1) < 1e-2

print(f"speed of light = {C_LIGHT:.6f} a.u.; 1 hartree = {EV:.6f} eV")
print(f"ion Z=54, 10 electrons: largest relative level error = {ion_error:.1e}")
print(f"Ne alpha, response = {ne_alpha:.5f} a.u.")
print(f"Ne alpha, finite field = {ne_reference:.5f} a.u.")
for name, x in results.items():
    print(f"{name}: Z = {ATOMS[name][0]}, mass number = {ATOMS[name][1]}")
    print(f"{name}: e(np1/2) = {x['e1']:.3f} eV, e(np3/2) = {x['e3']:.3f} eV")
    print(f"{name}: e(np), j-averaged model = {x['e0']:.3f} eV")
    print(f"{name}: splitting = {x['gap']:.3f} eV = {x['gap'] / EV:.5f} hartree")
    print(f"{name}: <r> np1/2 = {x['r1']:.3f}, np3/2 = {x['r3']:.3f} bohr")
    print(f"{name}: <r> np, j-averaged model = {x['r0']:.3f} bohr")
    print(f"{name}: alpha, nonrelativistic = {x['plain']:.2f} a.u.")
    print(f"{name}: alpha, j-averaged = {x['mean']:.2f} a.u.")
    print(f"{name}: alpha, Dirac-Fock = {x['alpha']:.2f} a.u. = "
          f"{x['alpha'] * (BOHR * 1e10) ** 3:.3f} cubic angstrom")
    print(f"{name}: scalar part = {x['mean'] - x['plain']:.2f} a.u., "
          f"spin-orbit part = {x['alpha'] - x['mean']:.2f} a.u.")
    print(f"{name}: alpha per electron, np1/2 = {x['a1']:.2f}, "
          f"np3/2 = {x['a3']:.2f} a.u.")
rise = og["alpha"] - xe["alpha"]
print(f"rise of alpha Xe to Og, Dirac-Fock = {rise:.2f} a.u.")
print(f"same rise, nonrelativistic = {og['plain'] - xe['plain']:.2f} a.u.")
print(f"same rise, j-averaged = {og['mean'] - xe['mean']:.2f} a.u.")
print(f"spin-orbit share of the rise = "
      f"{100 * (spin_orbit[2] - spin_orbit[0]) / rise:.1f} percent")
print(f"Rn, half spin-orbit strength: splitting = {half_gap:.3f} eV")
print(f"Rn, half strength: fraction of spin-orbit part = {half_ratio:.3f}")
print(f"Og, denser basis: splitting = {dense_gap:.3f} eV")
print(f"Og, denser basis: alpha = {dense_alpha:.2f} a.u.")
print(f"Og, 6p shells also released: alpha = {released:.2f} a.u.")
print("tests ok")
```

It prints:

```
speed of light = 137.035999 a.u.; 1 hartree = 27.211386 eV
ion Z=54, 10 electrons: largest relative level error = 3.7e-08
Ne alpha, response = 2.36814 a.u.
Ne alpha, finite field = 2.36817 a.u.
Xe: Z = 54, mass number = 132
Xe: e(np1/2) = -13.404 eV, e(np3/2) = -11.968 eV
Xe: e(np), j-averaged model = -12.420 eV
Xe: splitting = 1.436 eV = 0.05277 hartree
Xe: <r> np1/2 = 2.241, np3/2 = 2.352 bohr
Xe: <r> np, j-averaged model = 2.315 bohr
Xe: alpha, nonrelativistic = 27.10 a.u.
Xe: alpha, j-averaged = 26.76 a.u.
Xe: alpha, Dirac-Fock = 26.97 a.u. = 3.997 cubic angstrom
Xe: scalar part = -0.34 a.u., spin-orbit part = 0.21 a.u.
Xe: alpha per electron, np1/2 = 3.55, np3/2 = 4.90 a.u.
Rn: Z = 86, mass number = 222
Rn: e(np1/2) = -14.705 eV, e(np3/2) = -10.450 eV
Rn: e(np), j-averaged model = -11.639 eV
Rn: splitting = 4.255 eV = 0.15636 hartree
Rn: <r> np1/2 = 2.242, np3/2 = 2.582 bohr
Rn: <r> np, j-averaged model = 2.466 bohr
Rn: alpha, nonrelativistic = 34.13 a.u.
Rn: alpha, j-averaged = 32.78 a.u.
Rn: alpha, Dirac-Fock = 34.99 a.u. = 5.185 cubic angstrom
Rn: scalar part = -1.35 a.u., spin-orbit part = 2.21 a.u.
Rn: alpha per electron, np1/2 = 2.71, np3/2 = 7.32 a.u.
Og: Z = 118, mass number = 294
Og: e(np1/2) = -20.124 eV, e(np3/2) = -8.316 eV
Og: e(np), j-averaged model = -10.685 eV
Og: splitting = 11.808 eV = 0.43392 hartree
Og: <r> np1/2 = 2.073, np3/2 = 2.967 bohr
Og: <r> np, j-averaged model = 2.650 bohr
Og: alpha, nonrelativistic = 45.66 a.u.
Og: alpha, j-averaged = 43.64 a.u.
Og: alpha, Dirac-Fock = 60.95 a.u. = 9.033 cubic angstrom
Og: scalar part = -2.02 a.u., spin-orbit part = 17.31 a.u.
Og: alpha per electron, np1/2 = 0.84, np3/2 = 14.83 a.u.
rise of alpha Xe to Og, Dirac-Fock = 33.98 a.u.
same rise, nonrelativistic = 18.56 a.u.
same rise, j-averaged = 16.89 a.u.
spin-orbit share of the rise = 50.3 percent
Rn, half spin-orbit strength: splitting = 1.744 eV
Rn, half strength: fraction of spin-orbit part = 0.157
Og, denser basis: splitting = 11.807 eV
Og, denser basis: alpha = 60.95 a.u.
Og, 6p shells also released: alpha = 60.97 a.u.
tests ok
```
